# Rotation dependence of MCQDPT2 and derivation of the invariant XMCQDPT2: test program

```python
# MCQDPT2 (MC) versus XMCQDPT2 (X): behaviour under rotations U of the model states.
# P: span of n CASCI roots; I: determinants outside the CAS; F = sum_p eps_p E_pp (semicanonical
# state-averaged Fock); FP = PFP, HP = PHP, EI = <I|F|I>, g[I,a] = <I|H|a>.
# Heff = HP + K, K = sym(g^T Om), Om*H0P - EI*Om = g.  MC: H0P = diag(FP).  X: H0P = FP.
# Claims: X is covariant (K -> U^T K U) for equal weights; MC is not unless FP ~ identity.
# Energies in hartree (Eh = m e^4/hbar^2), lengths in bohr (a0 = hbar^2/m e^2).
import numpy as np
from scipy.linalg import eigh, eigvalsh, solve_sylvester, polar, block_diag
from scipy.constants import physical_constants
from pyscf import gto, scf, fci
EV = physical_constants['Hartree energy in eV'][0]
sym = lambda M: 0.5*(M + M.T)
fmt = lambda v, d=6: ' '.join(f'{x:.{d}f}' for x in np.ravel(v))
def K_diag(g, EI, e): return sym(g.T @ (g/(e[None, :] - EI[:, None])))
def K_mc(g, EI, FP): return K_diag(g, EI, np.diag(FP).copy())
def K_x(g, EI, FP):
    e, W = eigh(FP)
    return W @ K_diag(g @ W, EI, e) @ W.T
def rot(n, a, b, t):
    U = np.eye(n); U[a, a] = U[b, b] = np.cos(t); U[b, a] = np.sin(t); U[a, b] = -np.sin(t)
    return U

# ---- Na2, two valence electrons, orbitals of Na2+ ----
R = 10.0
mol = gto.M(atom=f'Na 0 0 {-R/2}; Na 0 0 {R/2}', unit='Bohr', basis='lanl2dz', ecp='lanl2dz', verbose=0)
assert mol.nelectron == 2
nao = mol.nao; half = nao//2
S = mol.intor('int1e_ovlp'); hao = scf.hf.get_hcore(mol)
comp = np.array([l[3] for l in mol.ao_labels(fmt=False)])
ix, iy = np.where(comp == 'x')[0], np.where(comp == 'y')[0]
mx = np.diag(np.where(comp == 'x', -1., 1.)); my = np.diag(np.where(comp == 'y', -1., 1.))
mz = np.roll(np.diag(np.where(comp == 'z', -1., 1.)), half, axis=0)
sw = np.eye(nao); sw[:, ix], sw[:, iy] = np.eye(nao)[:, iy], np.eye(nao)[:, ix]
act, vir = [], []
for idx, keep in ((np.where((comp != 'x') & (comp != 'y'))[0], 2), (ix, 1), (iy, 1)):
    c = eigh(hao[np.ix_(idx, idx)], S[np.ix_(idx, idx)])[1]
    count = {1: 0, -1: 0}
    for k in range(len(idx)):
        v = np.zeros(nao); v[idx] = c[:, k]
        par = int(round(v @ S @ mz @ v)); count[par] += 1
        (act if count[par] <= keep else vir).append(v)
C = np.array(act + vir).T; na = len(act); N = nao*nao
assert na == 8 and np.allclose(C.T @ S @ C, np.eye(nao), atol=1e-10)
h = C.T @ hao @ C
eri = np.einsum('ijkl,ip,jq,kr,ls->pqrs', mol.intor('int2e'), C, C, C, C, optimize=True)
one = np.eye(nao)
H = np.kron(h, one) + np.kron(one, h) + eri.transpose(0, 2, 1, 3).reshape(N, N) + mol.energy_nuc()*np.eye(N)
isact = np.arange(nao) < na
cas = np.outer(isact, isact).ravel(); ext = ~cas
flip = np.eye(N).reshape(nao, nao, N).transpose(1, 0, 2).reshape(N, N)
def roots(mask, chars, n):   # lowest singlet roots of given symmetry in the masked space
    Pr = np.diag(mask*1.0) @ (np.eye(N) + flip)/2
    for op, ch in chars:
        m = C.T @ S @ op @ C
        Pr = Pr @ (np.eye(N) + ch*np.kron(m, m))/2
    w, b = eigh(sym(Pr)); b = b[:, w > 0.5]
    e, c = eigh(b.T @ H @ b)
    return e[:n], b @ c[:, :n]
def build(vec, w):           # density, Fock, semicanonical orbitals rebuilt from the given states
    D = np.zeros((nao, nao))
    for k, wk in enumerate(w):
        c = vec[:, k].reshape(nao, nao); D += wk*(c @ c.T + c.T @ c)
    f = h + np.einsum('pqrs,rs->pq', eri, D) - 0.5*np.einsum('prsq,rs->pq', eri, D)
    ea, Ta = eigh(f[:na, :na]); ev, Tv = eigh(f[na:, na:])
    T = block_diag(Ta, Tv); T2 = np.kron(T, T); eps = np.r_[ea, ev]
    Hs, vs = T2.T @ H @ T2, T2.T @ vec
    Fd = (eps[:, None] + eps[None, :]).ravel()
    return dict(D=D, f=f, H=Hs, v=vs, Fd=Fd, HP=vs.T @ Hs @ vs, FP=vs.T @ (Fd[:, None]*vs),
                g=(Hs @ vs)[ext], EI=Fd[ext])
def heff(b, K): return b['HP'] + K(b['g'], b['EI'], b['FP'])

sigma = [(mx, 1), (my, 1), (mz, 1), (sw, 1)]
Ecas, vec = roots(cas, sigma, 3)
Efci = roots(np.ones(N, bool), sigma, 3)[0]
weq = np.ones(3)/3
F0 = build(vec, weq)['FP']   # phase convention: F12 > 0, F23 > 0
vec[:, 0] *= np.sign(F0[0, 1]); vec[:, 2] *= np.sign(F0[1, 2])
b = build(vec, weq); g, EI, FP, HP = b['g'], b['EI'], b['FP'], b['HP']
e_ref = fci.direct_spin1.kernel(h, eri, nao, (1, 1), ecore=mol.energy_nuc(), tol=1e-12)[0]
assert abs(e_ref - eigvalsh(H)[0]) < 1e-8
vj, vk = scf.hf.get_jk(mol, C @ b['D'] @ C.T)
assert np.abs(C.T @ (hao + vj - 0.5*vk) @ C - b['f']).max() < 1e-9
Kx, Km = K_x(g, EI, FP), K_mc(g, EI, FP)
# three roads to K^X
assert np.abs(sym(g.T @ solve_sylvester(-np.diag(EI), FP, g)) - Kx).max() < 1e-11
assert np.abs(sym(sum(np.outer(a, a) @ np.linalg.inv(FP - e*np.eye(3)) for a, e in zip(g, EI))) - Kx).max() < 1e-11
# second-order coefficient from exact diagonalization of H0 + lam V
Rp = np.diag(cas*1.0) - b['v'] @ b['v'].T
rng = np.random.default_rng(1); U = np.linalg.qr(rng.normal(size=(3, 3)))[0]
assert np.abs(Rp @ b['H'] @ b['v'] @ U).max() < 1e-11
assert np.abs(Rp @ (b['Fd'][:, None]*b['v'])).max() > 1e-4   # F does couple P to the CAS complement
def exact_orders(H0P):
    H0 = b['v'] @ H0P @ b['v'].T + (Rp*b['Fd']) @ Rp + np.diag(b['Fd']*ext)
    def cloizeaux(lam):
        e, c = eigh(H0 + lam*(b['H'] - H0)); X = b['v'].T @ c
        pick = np.argsort(-(X**2).sum(0))[:3]; W = polar(X[:, pick])[0]
        return W @ np.diag(e[pick]) @ W.T
    even = lambda l: (cloizeaux(l) + cloizeaux(-l) - 2*H0P)/(2*l*l)
    odd = lambda l: (cloizeaux(l) - cloizeaux(-l))/(2*l)
    return (4*odd(0.005) - odd(0.01))/3, (4*even(0.005) - even(0.01))/3
dev = []
for H0P, K in ((FP, Kx), (np.diag(np.diag(FP)), Km)):
    o1, o2 = exact_orders(H0P); dev.append(np.abs(o2 - K).max())
    assert np.abs(o1 - (HP - H0P)).max() < 1e-7 and dev[-1] < 1e-7
assert np.abs(Km - Kx).max() > 1e-6
# covariance under a random rotation, everything rebuilt
bU = build(vec @ U, weq)
covx = np.abs(heff(bU, K_x) - U.T @ heff(b, K_x) @ U).max(); assert covx < 1e-11
K_mean = lambda g, EI, FP: K_diag(g, EI, np.full(len(FP), np.trace(FP)/len(FP)))
assert np.abs(heff(bU, K_mean) - U.T @ heff(b, K_mean) @ U).max() < 1e-11
b45 = build(vec @ rot(3, 1, 2, np.pi/4), weq)
Emc, Ex, Emc45, Ex45 = [eigvalsh(heff(s, K)) for s, K in ((b, K_mc), (b, K_x), (b45, K_mc), (b45, K_x))]
assert np.abs(Ex45 - Ex).max() < 1e-11 and np.abs(Emc45 - Emc).max() > 1e-6
wun = np.array([0.5, 0.3, 0.2])
dun = np.abs(eigvalsh(heff(build(vec @ U, wun), K_x)) - eigvalsh(heff(build(vec, wun), K_x))).max()
assert dun > 1e-7
# slope of the MC trace for rotation of states 2,3
d2, d3 = FP[1, 1] - EI, FP[2, 2] - EI
t1 = 2*np.sum(g[:, 1]*g[:, 2]*(1/d2 - 1/d3)); t2 = -2*FP[1, 2]*np.sum(g[:, 1]**2/d2**2 - g[:, 2]**2/d3**2)
tr = lambda t: np.trace(heff(build(vec @ rot(3, 1, 2, t), weq), K_mc))
fd = (tr(1e-4) - tr(-1e-4))/2e-4
assert abs(fd - t1 - t2) < 1e-8 and abs(fd) > 1e-6
# leading difference K^MC - K^X = sym(B f_off); the remainder is quadratic in the Fock spread
Eb = np.trace(FP)/3; fs = FP - Eb*np.eye(3); foff = fs - np.diag(np.diag(fs))
B = g.T @ (g/(Eb - EI[:, None])**2)
rem = lambda s: np.linalg.norm(K_mc(g, EI, Eb*np.eye(3) + s*fs) - K_x(g, EI, Eb*np.eye(3) + s*fs) - s*sym(B @ foff))
ratio = rem(0.02)/rem(0.01); assert 3.7 < ratio < 4.3
# symmetry multiplet 1Pi_u: FP ~ identity, MC invariant
vpi = np.hstack([roots(cas, [(mx, -1), (my, 1), (mz, 1)], 1)[1], roots(cas, [(mx, 1), (my, -1), (mz, 1)], 1)[1]])
bp, bq = build(vpi, [.5, .5]), build(vpi @ rot(2, 0, 1, 0.6), [.5, .5])
assert np.abs(bp['FP'] - bp['FP'][0, 0]*np.eye(2)).max() < 1e-11
Epi = eigvalsh(heff(bp, K_mc)); dpi = np.abs(eigvalsh(heff(bq, K_mc)) - Epi).max(); assert dpi < 1e-11
cpl = np.abs(g).max(1) > 1e-8; Et = eigvalsh(FP)
dmin = min(np.abs(e[None, :] - EI[cpl, None]).min() for e in (Et, np.diag(FP))); assert dmin > 1e-3

print(f'Na2 LANL2DZ+ECP: R = {R:.1f} a0, orbitals {nao}, active {na}, external dets {ext.sum()}')
print('CASCI roots (Eh):', fmt(Ecas))
print('valence FCI roots (Eh):', fmt(Efci))
print('FP diagonal (Eh):', fmt(np.diag(FP)))
print('FP 12 13 23 (Eh):', fmt(FP[np.triu_indices(3, 1)]))
print('FP eigenvalues (Eh):', fmt(Et))
print('FP diagonal after 45 deg (Eh):', fmt(np.diag(b45['FP'])))
print(f'smallest coupled denominator (Eh): {dmin:.4f}')
print('K^MC 11 12 13 22 23 33 (Eh):', fmt(Km[np.triu_indices(3)]))
print('K^X  11 12 13 22 23 33 (Eh):', fmt(Kx[np.triu_indices(3)]))
print(f'max|K - exact 2nd order| X, MC (Eh): {dev[0]:.1e} {dev[1]:.1e}')
print('MC energies, 0 deg (Eh):', fmt(Emc))
print('MC energies, 45 deg (Eh):', fmt(Emc45))
print('X energies, 0 deg (Eh):', fmt(Ex))
print('X energies, 45 deg (Eh):', fmt(Ex45))
print('MC shift 45-0 deg (Eh):', fmt(Emc45 - Emc), '| (eV):', fmt((Emc45 - Emc)*EV, 4))
print('MC - FCI (Eh):', fmt(Emc - Efci), '| (eV):', fmt((Emc - Efci)*EV, 4))
print('X - FCI (Eh):', fmt(Ex - Efci), '| (eV):', fmt((Ex - Efci)*EV, 4))
print(f'X covariance error, random U (Eh): {covx:.1e}')
print(f'X spectrum change, weights {fmt(wun, 1)} (Eh): {dun:.2e}')
print(f'dTr/dtheta terms (Eh/rad): {t1:.7f} {t2:.7f}')
print(f'dTr/dtheta formula, finite diff (Eh/rad): {t1+t2:.7f} {fd:.7f}')
print(f'remainder ratio on halving the Fock spread: {ratio:.3f}')
print(f'1Pi_u: FP11 {bp["FP"][0,0]:.6f} Eh, MC energy {Epi[0]:.6f} Eh, rotation change {dpi:.1e} Eh')

# ---- one-external-level counterexample ----
dl, hh, E1 = 0.05, 0.12, 0.5
Fm = np.diag([-dl, dl]); trc = []
for t in (0.0, 0.3, np.pi/4):
    Ut = rot(2, 0, 1, t)
    trc.append(np.trace(K_mc(np.array([[hh, 0.]]) @ Ut, np.array([E1]), Ut.T @ Fm @ Ut)))
    closed = -hh**2*(np.cos(t)**2/(E1 + dl*np.cos(2*t)) + np.sin(t)**2/(E1 - dl*np.cos(2*t)))
    assert abs(trc[-1] - closed) < 1e-14
print(f'one level: delta {dl} Eh, h {hh} Eh, E {E1} Eh; TrK 0, 45 deg (Eh): {trc[0]:.6f} {trc[2]:.6f}')

# ---- conical-intersection model ----
gm = np.array([[0.12, 0.02], [0.04, 0.06]]); Em = np.array([0.5, 0.8])
def cone(rho, phi, K):       # model states are the numerical eigenvectors of HP
    e, W = eigh(-rho*np.array([[np.cos(phi), np.sin(phi)], [np.sin(phi), -np.cos(phi)]]))
    return eigvalsh(np.diag(e) + K(gm @ W, Em, W.T @ Fm @ W))
print(f'cone: delta {dl} Eh, EI {fmt(Em, 1)} Eh, g {fmt(gm, 2)} Eh')
phis = np.radians(np.arange(0, 360, 5.0)); apex = eigvalsh(K_x(gm, Em, Fm)); spread = []
for rho in (1e-4, 1e-6, 1e-8):
    mc = np.array([cone(rho, p, K_mc) for p in phis]); xx = np.array([cone(rho, p, K_x) for p in phis])
    assert np.abs(xx - apex).max() <= 1.001*rho
    spread.append(np.ptp(mc[:, 0]))
    print(f'rho {rho:.0e} Eh: lower-level spread MC {spread[-1]:.6f} Eh, X {np.ptp(xx[:, 0]):.1e} Eh')
assert spread[-1] > 1e-4 and abs(spread[-1] - spread[-2]) < 3e-6
for p in phis:               # limit set by theta = phi/2 and zero-order energies -/+ delta cos(phi)
    lim = eigvalsh(K_diag(gm @ rot(2, 0, 1, p/2), Em, dl*np.cos(p)*np.array([-1., 1.])))
    assert np.abs(cone(1e-8, p, K_mc) - lim).max() < 2e-8
assert np.abs(cone(1e-8, 0., K_mc) - apex).max() < 2e-8
for deg in (0, 45, 90, 135):
    print(f'rho 1e-08 Eh, phi {deg} deg: MC levels (Eh): {fmt(cone(1e-8, np.radians(deg), K_mc))}')
print('X levels at the apex (Eh):', fmt(apex))
Bm = gm.T @ (gm/Em[:, None]**2)
dtr = cone(1e-8, np.pi/2, K_mc).sum() - apex.sum()
assert abs(dtr - np.trace(Bm @ Fm)) < 1.1*dl**2*np.sum(gm**2/Em[:, None]**3)
print(f'B11 B22 (1): {Bm[0,0]:.6f} {Bm[1,1]:.6f}')
print(f'Tr(MC-X) at 90 deg (Eh): {dtr:.6f}, leading estimate {np.trace(Bm @ Fm):.6f}')
print(f'limiting MC spread: {spread[-1]:.6f} Eh = {spread[-1]*EV:.4f} eV')
print('ALL CHECKS PASSED')
```

It prints:

```
Na2 LANL2DZ+ECP: R = 10.0 a0, orbitals 16, active 8, external dets 192
CASCI roots (Eh): -0.364838 -0.291084 -0.242926
valence FCI roots (Eh): -0.365392 -0.294964 -0.253544
FP diagonal (Eh): -0.124225 -0.057522 -0.022290
FP 12 13 23 (Eh): 0.016036 -0.011778 0.019874
FP eigenvalues (Eh): -0.130303 -0.060552 -0.013182
FP diagonal after 45 deg (Eh): -0.124225 -0.020032 -0.059780
smallest coupled denominator (Eh): 0.0716
K^MC 11 12 13 22 23 33 (Eh): -0.000569 0.001377 0.000467 -0.003816 -0.001937 -0.012135
K^X  11 12 13 22 23 33 (Eh): -0.000558 0.001500 0.000820 -0.004510 -0.003225 -0.013286
max|K - exact 2nd order| X, MC (Eh): 2.2e-10 8.7e-11
MC energies, 0 deg (Eh): -0.365435 -0.294967 -0.254965
MC energies, 45 deg (Eh): -0.365447 -0.296304 -0.254150
X energies, 0 deg (Eh): -0.365435 -0.295822 -0.255945
X energies, 45 deg (Eh): -0.365435 -0.295822 -0.255945
MC shift 45-0 deg (Eh): -0.000011 -0.001337 0.000815 | (eV): -0.0003 -0.0364 0.0222
MC - FCI (Eh): -0.000043 -0.000003 -0.001422 | (eV): -0.0012 -0.0001 -0.0387
X - FCI (Eh): -0.000043 -0.000858 -0.002402 | (eV): -0.0012 -0.0233 -0.0654
X covariance error, random U (Eh): 1.9e-16
X spectrum change, weights 0.5 0.3 0.2 (Eh): 4.59e-04
dTr/dtheta terms (Eh/rad): 0.0023329 0.0035473
dTr/dtheta formula, finite diff (Eh/rad): 0.0058801 0.0058801
remainder ratio on halving the Fock spread: 4.018
1Pi_u: FP11 -0.030728 Eh, MC energy -0.285999 Eh, rotation change 1.7e-16 Eh
one level: delta 0.05 Eh, h 0.12 Eh, E 0.5 Eh; TrK 0, 45 deg (Eh): -0.026182 -0.028800
cone: delta 0.05 Eh, EI 0.5 0.8 Eh, g 0.12 0.02 0.04 0.06 Eh
rho 1e-04 Eh: lower-level spread MC 0.003044 Eh, X 2.0e-04 Eh
rho 1e-06 Eh: lower-level spread MC 0.002919 Eh, X 2.0e-06 Eh
rho 1e-08 Eh: lower-level spread MC 0.002918 Eh, X 2.0e-08 Eh
rho 1e-08 Eh, phi 0 deg: MC levels (Eh): -0.030549 -0.003204
rho 1e-08 Eh, phi 45 deg: MC levels (Eh): -0.030992 -0.003270
rho 1e-08 Eh, phi 90 deg: MC levels (Eh): -0.032997 -0.003103
rho 1e-08 Eh, phi 135 deg: MC levels (Eh): -0.032587 -0.003016
X levels at the apex (Eh): -0.030549 -0.003204
B11 B22 (1): 0.060100 0.007225
Tr(MC-X) at 90 deg (Eh): -0.002347, leading estimate -0.002644
limiting MC spread: 0.002918 Eh = 0.0794 eV
ALL CHECKS PASSED
```
